**CuPt-type ordering in a GaInP-like alloy: L–Γ repulsion and the direct gap**

The program tests the lower conduction level E = E_Γ + Δ/2 − √(Δ²/4 + η²V²), where Δ is the L–Γ offset, V the coupling produced by ordering, and η the order parameter. It uses a nearest-neighbour sp3s* model with rough parameters and compares the formula with diagonalization of the whole ordered crystal. It asserts that one L point folds onto the zone centre, that the ordering potential couples only Γ states with L states there, and that the weak-order shift matches the perturbation sum. At full order the formula gives −0.273 eV and the whole Hamiltonian −0.267 eV; with the L conduction state removed, −0.005 eV remains. Random 64-cation cells give a mean gap of 1.917 eV, against 1.786 eV for the ordered crystal, and the program asserts that the ordered gap is the smaller. It also asserts the formulas for the valence-edge rise and splitting under a crystal field with spin–orbit coupling. The parameters are not a first-principles fit, and the size error of the supercells is not removed.

## Verification by program

```python
"""CuPt order in a GaInP-like alloy: conduction-edge lowering by L-Gamma repulsion.

Result under test: the lower conduction level is
    E = E_Gamma + D/2 - sqrt(D^2/4 + (eta*V)^2),
with D = E_L - E_Gamma, V the ordering matrix element between the two
virtual-crystal conduction states, and eta the order parameter (0 to 1).
The independent road is diagonalization of the whole ordered crystal.
Random supercells supply the disordered alloy used as reference.
Energies are in eV. Parameters are rough sp3s* values, not a precise fit.
Orbital order on every atom: s, px, py, pz, excited s.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

# Cation energies s, p, excited s; then bond parameters:
# ss, xx, xy, anion-s/cation-p, cation-s/anion-p,
# anion-excited-s/cation-p, cation-excited-s/anion-p.
GALLIUM = np.array([-2.2, 4.1, 7.1, -7.4, 2.1, 5.1, 3.7, 6.3, 4.6, 5.1])
INDIUM = np.array([-1.5, 4.1, 7.1, -5.4, 1.9, 4.2, 2.8, 5.6, 3.5, 4.5])
MEAN = (GALLIUM + INDIUM) / 2
HALF_DIFFERENCE = (GALLIUM - INDIUM) / 2
ANION = np.array([-8.3, 1.0, 1.0, 1.0, 8.4])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
TARGET_OFFSET = 0.20


def bond_block(p, u):
    """Cation rows, anion columns; u holds the bond direction signs."""
    b = np.zeros((5, 5))
    b[0, 0] = p[3]
    b[1:4, 1:4] = p[5] * np.outer(u, u)
    b[[1, 2, 3], [1, 2, 3]] = p[4]
    b[1:4, 0] = -u * p[6]
    b[0, 1:4] = u * p[7]
    b[1:4, 4] = -u * p[8]
    b[4, 1:4] = u * p[9]
    return b / 4


def hamiltonian(sites, neighbours, star_shift, phases=(1, 1, 1, 1)):
    """Periodic crystal; each cell has one cation followed by one anion."""
    h = np.zeros((10 * len(sites), 10 * len(sites)))
    for i, p in enumerate(sites):
        c = slice(10 * i, 10 * i + 5)
        a = slice(10 * i + 5, 10 * i + 10)
        h[c, c] += np.diag([p[0], p[1], p[1], p[1], p[2] + star_shift])
        h[a, a] += np.diag(ANION + np.array([0, 0, 0, 0, star_shift]))
        for j, u, phase in zip(neighbours[i], BONDS, phases):
            n = slice(10 * j + 5, 10 * j + 10)
            block = phase * bond_block(p, u)
            h[c, n] += block
            h[n, c] += block.T
    return h


ONE_CELL = [[0, 0, 0, 0]]
TWO_CELLS = [[0, 1, 1, 1], [1, 0, 0, 0]]
L_PHASE = (1, -1, -1, -1)
X_PHASE = (1, -1, -1, 1)


def offset_error(shift):
    gamma = np.linalg.eigvalsh(hamiltonian([MEAN], ONE_CELL, shift))
    ell = np.linalg.eigvalsh(hamiltonian([MEAN], ONE_CELL, shift, L_PHASE))
    return ell[4] - gamma[4] - TARGET_OFFSET


star_shift = brentq(offset_error, -3, 15)
gamma_e, gamma_v = np.linalg.eigh(hamiltonian([MEAN], ONE_CELL, star_shift))
ell_e, ell_v = np.linalg.eigh(
    hamiltonian([MEAN], ONE_CELL, star_shift, L_PHASE))
x_e = np.linalg.eigvalsh(hamiltonian([MEAN], ONE_CELL, star_shift, X_PHASE))
assert x_e[4] > gamma_e[4]


def ordered_hamiltonian(eta):
    sites = [MEAN + eta * HALF_DIFFERENCE, MEAN - eta * HALF_DIFFERENCE]
    return hamiltonian(sites, TWO_CELLS, star_shift)


# Which L points fold onto the new zone centre?
translations = np.array([[1, 1, 0], [1, 0, 1], [0, 1, 1]])
l_points = np.array([[.5, .5, .5], [.5, 0, 0], [0, .5, 0], [0, 0, .5]])
products = l_points @ translations.T
folds = np.all(np.isclose(products, np.round(products)), axis=1)
assert abs(round(np.linalg.det(translations))) == 2
assert folds.tolist() == [True, False, False, False]

# Doubling the cell without ordering must only merge the two spectra.
h_zero = ordered_hamiltonian(0)
h_one = ordered_hamiltonian(1)
merged = np.sort(np.r_[gamma_e, ell_e])
assert np.allclose(np.linalg.eigvalsh(h_zero), merged, atol=1e-9)

# The ordering potential connects only Gamma states with L states.
basis = np.c_[np.r_[gamma_v, gamma_v], np.r_[ell_v, -ell_v]] / np.sqrt(2)
w = basis.T @ (h_one - h_zero) @ basis
assert np.max(abs(w[:10, :10])) < 1e-9
assert np.max(abs(w[10:, 10:])) < 1e-9
coupling = abs(w[4, 14])
assert coupling > 0.01

# Weak order: numerical diagonalization against the perturbation sum.
terms = w[4, 10:] ** 2 / (gamma_e[4] - ell_e)
quadratic = terms.sum()
share = terms[4] / quadratic
small = 0.01
small_shift = np.linalg.eigvalsh(ordered_hamiltonian(small))[8] - gamma_e[4]
assert abs(small_shift / small**2 / quadratic - 1) < 5e-3
assert 0.85 < share < 1.15


def two_level_shift(eta, offset=TARGET_OFFSET):
    return offset / 2 - np.sqrt(offset**2 / 4 + (eta * coupling)**2)


# Strong order: remote states are absent from the two-level formula,
# hence the finite relative tolerance of twenty percent.
ordered_e, ordered_v = np.linalg.eigh(h_one)
conduction_shift = ordered_e[8] - gamma_e[4]
valence_shift = ordered_e[7] - gamma_e[3]
formula_shift = two_level_shift(1)
assert conduction_shift < 0
assert abs(formula_shift / conduction_shift - 1) < 0.20
assert abs(quadratic) > 1.2 * abs(conduction_shift)
assert abs(valence_shift) < abs(conduction_shift)
gamma_weight = (basis[:, 4] @ ordered_v[:, 8])**2
ell_weight = (basis[:, 14] @ ordered_v[:, 8])**2

# Remove only the L conduction state, keeping every other coupling.
keep = [i for i in range(20) if i != 14]
h_in_basis = basis.T @ h_one @ basis
without_l = np.linalg.eigvalsh(h_in_basis[np.ix_(keep, keep)])[8]
shift_without_l = without_l - gamma_e[4]
assert abs(shift_without_l) < 0.20 * abs(conduction_shift)

# Supercells with 64 cations: ordered, random, and half ordered.
SIZE = 4
cells = list(itertools.product(range(SIZE), repeat=3))
number = {cell: i for i, cell in enumerate(cells)}
neighbours = []
for i, cell in enumerate(cells):
    row = [i]
    for axis in range(3):
        other = list(cell)
        other[axis] = (other[axis] - 1) % SIZE
        row.append(number[tuple(other)])
    neighbours.append(row)
plane = np.array([1 if sum(cell) % 2 == 0 else -1 for cell in cells])


def supercell_edges(occupation):
    sites = [MEAN + s * HALF_DIFFERENCE for s in occupation]
    e = np.linalg.eigvalsh(hamiltonian(sites, neighbours, star_shift))
    top = 4 * len(cells)
    return e[top - 1], e[top]


large_ordered = supercell_edges(plane)
assert abs(large_ordered[1] - ordered_e[8]) < 1e-8
rng = np.random.default_rng(12)
SAMPLES = 12


def sample_alloys(eta):
    edges = []
    count = len(cells) // 2
    gallium_on_a = round(count * (1 + eta) / 2)
    for _ in range(SAMPLES):
        occupation = -np.ones(len(cells))
        if eta == 0:
            occupation[rng.permutation(len(cells))[:count]] = 1
        else:
            a_sites = rng.permutation(np.where(plane == 1)[0])
            b_sites = rng.permutation(np.where(plane == -1)[0])
            occupation[a_sites[:gallium_on_a]] = 1
            occupation[b_sites[:count - gallium_on_a]] = 1
        assert occupation.sum() == 0
        edges.append(supercell_edges(occupation))
    return np.array(edges)


random_edges = sample_alloys(0)
half_edges = sample_alloys(0.5)
random_gaps = random_edges[:, 1] - random_edges[:, 0]
half_gaps = half_edges[:, 1] - half_edges[:, 0]
random_gap = random_gaps.mean()
half_gap = half_gaps.mean()
random_error = random_gaps.std(ddof=1) / np.sqrt(SAMPLES)
half_error = half_gaps.std(ddof=1) / np.sqrt(SAMPLES)
virtual_gap = gamma_e[4] - gamma_e[3]
ordered_gap = ordered_e[8] - ordered_e[7]
assert ordered_e[8] < random_edges[:, 1].mean()
assert ordered_gap < random_gap

# Valence crystal field plus spin-orbit coupling, from angular momenta.
crystal_field, spin_orbit = 0.20, 0.10
lz = np.diag([1., 0., -1.])
raising = np.sqrt(2) * np.diag([1., 1.], 1)
lx = (raising + raising.T) / 2
ly = (raising - raising.T) / (2j)
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([1., -1.]) / 2
ls = np.kron(lx, sx) + np.kron(ly, sy) + np.kron(lz, sz)
field = np.kron(lz @ lz - 2 * np.eye(3) / 3, np.eye(2))
levels = np.linalg.eigvalsh(
    crystal_field * field + 2 * spin_orbit / 3 * ls)
unsplit = np.linalg.eigvalsh(2 * spin_orbit / 3 * ls)
valence_rise = levels[-1] - unsplit[-1]
valence_split = levels[-1] - levels[-3]
total = crystal_field + spin_orbit
split_formula = (total - np.sqrt(
    total**2 - 8 * crystal_field * spin_orbit / 3)) / 2
assert abs(valence_rise - crystal_field / 3) < 1e-10
assert abs(valence_split - split_formula) < 1e-10


def uniform_gap(x):
    p = x * GALLIUM + (1 - x) * INDIUM
    e = np.linalg.eigvalsh(hamiltonian([p], ONE_CELL, star_shift))
    return e[4] - e[3]


composition_effect = uniform_gap(0.51) - uniform_gap(0.50)
thermal_slope, heating = -0.0004, 100.0
lattice_constant = 0.565
hc = constants.h * constants.c / constants.e * 1e9


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


names = ["cation s", "cation p", "cation s*", "ss", "xx", "xy",
         "anion s-cation p", "cation s-anion p",
         "anion s*-cation p", "cation s*-anion p"]
for name, ga, indium in zip(names, GALLIUM, INDIUM):
    print(f"{name}, Ga / In: {ga:.1f} / {indium:.1f} eV")
print(f"P s, p, s* before shift: {ANION[0]:.1f}, {ANION[1]:.1f}, "
      f"{ANION[4]:.1f} eV")
show("Shift added to all s* energies", star_shift)
show("Rough lattice constant", lattice_constant, "nm", 3)
show("Doubled (111) period", 2 * lattice_constant / np.sqrt(3), "nm", 3)
show("GaP-like model direct gap at Gamma", uniform_gap(1))
show("InP-like model gap", uniform_gap(0))
show("Virtual-crystal valence edge", gamma_e[3])
show("Virtual-crystal Gamma conduction level", gamma_e[4])
show("Virtual-crystal L conduction level", ell_e[4])
show("Virtual-crystal X conduction level", x_e[4])
show("L minus Gamma offset", ell_e[4] - gamma_e[4])
show("Gamma-L coupling at full order", coupling)
show("Quadratic coefficient of conduction shift", quadratic)
show("L conduction share of that coefficient", share, "(ratio)")
show("Full-order shift, two-level formula", formula_shift)
show("Full-order shift, whole Hamiltonian", conduction_shift)
show("Same shift with L conduction state removed", shift_without_l)
show("Valence-edge shift in the model", valence_shift)
show("Gamma conduction weight in ordered edge", gamma_weight, "(fraction)")
show("L conduction weight in ordered edge", ell_weight, "(fraction)")
show("Virtual-crystal gap", virtual_gap)
show("Random-alloy mean gap", random_gap)
show("Random-alloy standard error", random_error)
show("Random conduction shift from virtual crystal",
     random_edges[:, 1].mean() - gamma_e[4])
show("Random valence shift from virtual crystal",
     random_edges[:, 0].mean() - gamma_e[3])
show("Half-ordered mean gap (eta = 0.5)", half_gap)
show("Half-ordered standard error", half_error)
show("Fully ordered gap", ordered_gap)
show("Full-order gap change from random", ordered_gap - random_gap)
show("Half-order gap change from random", half_gap - random_gap)
print(f"Cations per supercell / samples: {len(cells)} / {SAMPLES}")
show("Random-alloy gap wavelength", hc / random_gap, "nm", 1)
show("Fully ordered gap wavelength", hc / ordered_gap, "nm", 1)
show("Two-level shift for 0.10 eV offset", two_level_shift(1, 0.10))
show("Two-level shift for 0.30 eV offset", two_level_shift(1, 0.30))
show("Rough valence crystal-field splitting", crystal_field, digits=2)
show("Rough spin-orbit splitting", spin_orbit, digits=2)
show("Estimated valence-edge rise", valence_rise)
show("Estimated splitting of top valence levels", valence_split)
show("Gap change for Ga fraction +0.01", composition_effect)
show("Rough thermal gap slope", 1000 * thermal_slope, "meV/K", 1)
show("Rough gap change for 100 K heating", thermal_slope * heating)
print("success")
```

Output:

```
cation s, Ga / In: -2.2 / -1.5 eV
cation p, Ga / In: 4.1 / 4.1 eV
cation s*, Ga / In: 7.1 / 7.1 eV
ss, Ga / In: -7.4 / -5.4 eV
xx, Ga / In: 2.1 / 1.9 eV
xy, Ga / In: 5.1 / 4.2 eV
anion s-cation p, Ga / In: 3.7 / 2.8 eV
cation s-anion p, Ga / In: 6.3 / 5.6 eV
anion s*-cation p, Ga / In: 4.6 / 3.5 eV
cation s*-anion p, Ga / In: 5.1 / 4.5 eV
P s, p, s* before shift: -8.3, 1.0, 8.4 eV
Shift added to all s* energies: 1.5673 eV
Rough lattice constant: 0.565 nm
Doubled (111) period: 0.652 nm
GaP-like model direct gap at Gamma: 2.8140 eV
InP-like model gap: 1.3833 eV
Virtual-crystal valence edge: 0.0197 eV
Virtual-crystal Gamma conduction level: 2.0916 eV
Virtual-crystal L conduction level: 2.2916 eV
Virtual-crystal X conduction level: 2.7737 eV
L minus Gamma offset: 0.2000 eV
Gamma-L coupling at full order: 0.3594 eV
Quadratic coefficient of conduction shift: -0.6509 eV
L conduction share of that coefficient: 0.9924 (ratio)
Full-order shift, two-level formula: -0.2731 eV
Full-order shift, whole Hamiltonian: -0.2669 eV
Same shift with L conduction state removed: -0.0050 eV
Valence-edge shift in the model: 0.0194 eV
Gamma conduction weight in ordered edge: 0.6466 (fraction)
L conduction weight in ordered edge: 0.3485 (fraction)
Virtual-crystal gap: 2.0719 eV
Random-alloy mean gap: 1.9172 eV
Random-alloy standard error: 0.0032 eV
Random conduction shift from virtual crystal: -0.1402 eV
Random valence shift from virtual crystal: 0.0145 eV
Half-ordered mean gap (eta = 0.5): 1.8735 eV
Half-ordered standard error: 0.0025 eV
Fully ordered gap: 1.7856 eV
Full-order gap change from random: -0.1316 eV
Half-order gap change from random: -0.0437 eV
Cations per supercell / samples: 64 / 12
Random-alloy gap wavelength: 646.7 nm
Fully ordered gap wavelength: 694.3 nm
Two-level shift for 0.10 eV offset: -0.3129 eV
Two-level shift for 0.30 eV offset: -0.2395 eV
Rough valence crystal-field splitting: 0.20 eV
Rough spin-orbit splitting: 0.10 eV
Estimated valence-edge rise: 0.0667 eV
Estimated splitting of top valence levels: 0.0543 eV
Gap change for Ga fraction +0.01: 0.0144 eV
Rough thermal gap slope: -0.4 meV/K
Rough gap change for 100 K heating: -0.0400 eV
success
```
